# The averaged in-plane demagnetizing factor of a thin disk

Take a magnetic memory cell whose free layer is a disk 40 nm wide and 1.6 nm thick. Treat it as a piece of an unbounded film, with no demagnetizing field when the magnetization lies in the plane. With the rough material values used below, its anisotropy comes out as 52 kJ/m³ and its barrier against coherent reversal as 25 $k_BT$ at 300 K. The finite radius, left out of that estimate, raises these numbers to 171 kJ/m³ and 83 $k_BT$. Yet the in-plane demagnetizing factor that sets the correction is just 0.052. It matters because the anisotropy is a small difference of two large terms.

## 1. The simple case: the field at the centre

The disk has radius $R$, thickness $t$ and volume $V=\pi R^2t$. Its magnetization $M$ is uniform and points along $x$, in the plane. SI units are used, with $\mathbf H=-\nabla\Phi$.

Uniform magnetization has no volume charge, since $-\nabla\cdot\mathbf M=0$. The surface charge is $\sigma=\mathbf M\cdot\mathbf n$. It vanishes on the two faces, whose normals are along $z$, and equals $M\cos\phi$ on the rim. The rim is positive on the side toward which $\mathbf M$ points, so the field inside opposes $\mathbf M$. The local factor is $N(\mathbf r)=-H_x(\mathbf r)/M$.

For a point on the $x$ axis in the midplane, at distance $x$ from the centre, Coulomb's law gives

$$N(x)=\frac{R}{4\pi}\int_0^{2\pi}\!d\phi\int_{-t/2}^{t/2}\!dz\,\frac{\cos\phi\,(R\cos\phi-x)}{(p^2+z^2)^{3/2}},\qquad p^2=R^2+x^2-2Rx\cos\phi .$$

The height integral follows from the antiderivative $z/(p^2\sqrt{p^2+z^2})$ and equals $t/(p^2\sqrt{p^2+t^2/4})$. At the centre $x=0$ and $p=R$, and the integral of $\cos^2\phi$ is $\pi$. Hence

$$N(0)=\frac{t}{4\sqrt{R^2+t^2/4}} .$$

For $t\gg R$ this tends to $1/2$, the transverse factor of a long cylinder. For $t\ll R$ it tends to $t/(4R)$.

The centre does not represent the disk. For $R=20$ nm and $t=1.6$ nm, $N(0)=0.020$. Numerical quadrature of the angular integral at one thickness inside the rim gives 0.141. A single factor therefore needs a stated average. The one that enters the energy of a uniformly magnetized body is the volume average,

$$N_x=-\frac{\langle H_x\rangle}{M},$$

because the magnetostatic energy is $-\tfrac12\mu_0\int\mathbf M\cdot\mathbf H\,dV=\tfrac12\mu_0M^2N_xV$.

## 2. From the centre to the average

The volume average needs no map of the field. The gradient theorem turns it into a surface integral:

$$\int_V H_x\,dV=-\int_V\partial_x\Phi\,dV=-\oint\Phi\,n_x\,dS .$$

The potential is continuous across a charged surface, so there is no doubt about which side to use. On the faces $n_x=0$; on the rim $n_x=\cos\phi$. Thus

$$N_x=\frac{1}{MV}\int_{\rm rim}\Phi\cos\phi\,dS .$$

Now insert the potential of the rim charge. Two rim points with angles $\phi,\phi'$ and heights $z,z'$ are separated by

$$D=\sqrt{4R^2\sin^2(\psi/2)+s^2},\qquad \psi=\phi-\phi',\quad s=|z-z'| .$$

With $dS=R\,d\phi\,dz$,

$$N_x=\frac{R^2}{4\pi V}\int\!dz\,dz'\int\!d\phi\,d\phi'\,\frac{\cos\phi\cos\phi'}{D}.$$

Since $D$ depends on the angles through $\psi$ alone, hold $\psi$ fixed and integrate over $\phi'$. The product is $\cos\phi\cos\phi'=\tfrac12[\cos\psi+\cos(2\phi'+\psi)]$. Its second term integrates to zero and its first gives $\pi\cos\psi$. With $V=\pi R^2t$ the prefactor becomes $\pi R^2/(4\pi\cdot\pi R^2t)=1/(4\pi t)$:

$$N_x=\frac{1}{4\pi t}\int_0^t\!\!\int_0^t dz\,dz'\,G(s),\qquad G(s)=\int_0^{2\pi}\frac{\cos\psi\,d\psi}{\sqrt{4R^2\sin^2(\psi/2)+s^2}} .$$

This holds for any thickness, so the long cylinder can test it. For $t\to\infty$ almost every $z$ is far from both ends, and $N_x\to(1/4\pi)\int_{-\infty}^{\infty}G\,ds$. Cut the $s$ integral at $\pm L$. At large $L$ the integral of $1/D$ is $2\ln(2L)-2\ln[2R\sin(\psi/2)]$. Terms independent of $\psi$ vanish against $\cos\psi$, leaving

$$\int_{-\infty}^{\infty}G\,ds=-2\int_0^{2\pi}\cos\psi\,\ln\sin(\psi/2)\,d\psi .$$

Integrate by parts. The boundary term $\sin\psi\ln\sin(\psi/2)$ vanishes, and $\sin\psi\cdot\tfrac12\cot(\psi/2)=\cos^2(\psi/2)$, whose integral is $\pi$. The right side is therefore $2\pi$, and $N_x\to1/2$, as required.

## 3. The kernel when the disk is thin

In a thin disk $s\le t\ll R$. Put $\theta=\psi/2$ and $\epsilon=s/(2R)$. The integrand is symmetric about $\theta=\pi/2$, so the full circle gives four times the quarter range. With $\cos\psi=1-2\sin^2\theta$,

$$G=\frac2R\,(I_1-I_2),\quad I_1=\int_0^{\pi/2}\!\frac{d\theta}{\sqrt{\sin^2\theta+\epsilon^2}},\quad I_2=\int_0^{\pi/2}\!\frac{2\sin^2\theta\,d\theta}{\sqrt{\sin^2\theta+\epsilon^2}} .$$

In $I_2$ the numerator removes the singularity, so $\epsilon$ may be dropped: $I_2\to2\int_0^{\pi/2}\sin\theta\,d\theta=2$.

In $I_1$ small angles produce a logarithm. Write the numerator as $\cos\theta+(1-\cos\theta)$. The first part is elementary, with $u=\sin\theta$:

$$\int_0^1\frac{du}{\sqrt{u^2+\epsilon^2}}=\operatorname{arsinh}\frac1\epsilon=\ln\frac2\epsilon+O(\epsilon^2).$$

The second part is regular at $\epsilon=0$:

$$\int_0^{\pi/2}\frac{1-\cos\theta}{\sin\theta}\,d\theta=\int_0^{\pi/2}\tan\frac\theta2\,d\theta=-2\ln\cos\frac\pi4=\ln2 .$$

So $I_1\to\ln(4/\epsilon)=\ln(8R/s)$, and

$$G(s)\simeq\frac2R\left[\ln\frac{8R}{s}-2\right].$$

The error of dropping $\epsilon$ can be bounded. With $u=\sin\theta$, the change in the inverse root satisfies

$$0\le\frac1u-\frac1{\sqrt{u^2+\epsilon^2}}\le\min\left(\frac1u,\frac{\epsilon^2}{2u^3}\right).$$

It is multiplied by $2u^2$ in $I_2$, and by $1-\cos\theta\le u^2$ in $I_1$. Angles below $\epsilon$ then contribute order $\epsilon^2$, and larger angles contribute at most order $\epsilon^2\int_\epsilon d\theta/\theta$. The bracket is thus correct up to order $\epsilon^2\ln(1/\epsilon)$. At $s/R=0.01$, quadrature gives $RG=9.36946$, and the thin form gives 9.36922.

## 4. The average over heights

Pairs of heights with separation $s$ fill two strips of length $t-s$ in the square $0<z,z'<t$, up to a common factor. Therefore

$$\int_0^t\!\!\int_0^t dz\,dz'\,f(|z-z'|)=2\int_0^t(t-s)f(s)\,ds .$$

For the mean logarithm, divide by $t^2$ and set $s=tu$:

$$\langle\ln s\rangle=\ln t+2\int_0^1(1-u)\ln u\,du=\ln t+2\left(-1+\frac14\right)=\ln t-\frac32 .$$

Here $\int_0^1\ln u\,du=-1$ and $\int_0^1u\ln u\,du=-1/4$. Inserting the thin kernel,

$$N_x\simeq\frac{1}{4\pi t}\,t^2\,\frac2R\left[\ln(8R)-\ln t+\frac32-2\right],$$

and hence

$$N_x=\frac{t}{2\pi R}\left[\ln\frac{8R}{t}-\frac12\right]+O\!\left(\frac{t^3}{R^3}\ln\frac Rt\right).$$

The $-1/2$ has two sources: $-2$ from the curved rim and $+3/2$ from the spread of heights.

To see how thin the disk must be, compare this with the double height integral of the full kernel. For one angle, with $p=2R\sin(\psi/2)$, the height integral of $1/D$ is $2[t\operatorname{arsinh}(t/p)-\sqrt{p^2+t^2}+p]$. The remaining angular integral was evaluated by adaptive quadrature. Errors are relative to that value.

| $t/R$ | quadrature | formula | error |
|---|---|---|---|
| 0.02 | 0.01748 | 0.01748 | −0.001% |
| 0.08 | 0.05228 | 0.05227 | −0.02% |
| 0.20 | 0.10166 | 0.10151 | −0.15% |
| 0.50 | 0.18272 | 0.18085 | −1.0% |
| 1.00 | 0.26276 | 0.25138 | −4.3% |

For thick bodies the formula fails in kind. Its derivative in $t$ vanishes when $\ln(8R/t)=3/2$, near $t=1.8R$. Beyond that it falls, and it eventually turns negative, whereas the true factor tends to $1/2$.

## 5. The same average, taken from the field

Averaging the field directly shows where the logarithm comes from. Coulomb's law gives

$$N_x=\frac1{4\pi V}\int dV\int dS'\,\frac{\cos\phi'\,(x'-x)}{|\mathbf r'-\mathbf r|^3} .$$

Rotate the source point and the field point together about the disk axis. Their distance stays fixed. If $\mathbf d$ is the in-plane vector from field point to source point, the mean of $\cos\phi'(x'-x)=(\mathbf n'\cdot\mathbf e_x)(\mathbf d\cdot\mathbf e_x)$ over the rotation is $\tfrac12\mathbf n'\cdot\mathbf d=\tfrac12p\cos\alpha$. Here $p=|\mathbf d|$, and $\alpha$ is the angle between $\mathbf d$ and the outward normal $\mathbf n'$.

The two height integrals give

$$2\int_0^t\frac{(t-s)\,ds}{(p^2+s^2)^{3/2}}=\frac{2t^2}{p^2\sqrt{p^2+t^2}}-\frac2p+\frac2{\sqrt{p^2+t^2}}=\frac2{p^2}\left(\sqrt{p^2+t^2}-p\right).$$

Every rim angle now contributes equally, a factor $2\pi R$. Use polar coordinates centred on a rim point, with area element $p\,dp\,d\alpha$. The chord in direction $\alpha$ has length $2R\cos\alpha$. The powers of $p$ cancel:

$$N_x=\frac1{2\pi Rt}\int_{-\pi/2}^{\pi/2}\!d\alpha\,\cos\alpha\int_0^{2R\cos\alpha}\!\left(\sqrt{p^2+t^2}-p\right)dp .$$

For $p\gg t$ the inner integrand is $t^2/(2p)$. Equal ratios of distance therefore contribute nearly equally between about $t$ and about $R$, which is the origin of $\ln(R/t)$.

The inner integral up to a chord $P\gg t$ is

$$\frac12\left[P\sqrt{P^2+t^2}-P^2+t^2\operatorname{arsinh}\frac Pt\right]\simeq\frac{t^2}2\left[\ln\frac{2P}t+\frac12\right].$$

Chords shorter than about $t$ lie in a narrow range near $\alpha=\pm\pi/2$, where $\cos\alpha$ is also small, and do not affect leading order. Put $P=2R\cos\alpha$. The needed integrals are $\int\cos\alpha\,d\alpha=2$ and, with $y=\sin\alpha$,

$$\int_{-\pi/2}^{\pi/2}\cos\alpha\ln\cos\alpha\,d\alpha=\int_0^1\ln(1-y^2)\,dy=-1+(2\ln2-1).$$

Thus

$$N_x\simeq\frac t{4\pi R}\left[2\ln\frac{4R}t+1+2\ln2-2\right]=\frac t{2\pi R}\left[\ln\frac{8R}t-\frac12\right].$$

The potential and the field give the same constant as well as the same logarithm.

## 6. The axial factor

When the magnetization turns out of the plane, the axial factor $N_z$ is needed too. For any uniform $\mathbf M$ the potential is $\Phi=-\mathbf M\cdot\nabla W$, with $W=(1/4\pi)\int_V dV'/|\mathbf r-\mathbf r'|$. The local tensor is then $N_{ij}=-\partial_i\partial_jW$. Inside the body $\nabla^2W=-1$, so its trace is 1 at every interior point, and so is the trace of its average. Rotational symmetry gives $N_x=N_y$, and mirror symmetry removes the averaged off-diagonal elements. Therefore

$$N_z=1-2N_x,\qquad N_z-N_x=1-3N_x .$$

A separate calculation can start from axial magnetization, which puts charges $\pm M$ on the faces. Let $U(h)$ be the integral of inverse distance over all pairs of points on two coaxial disks a height $h$ apart. Pairs with lateral separation $\rho$ are weighted by the overlap area $A(\rho)$ of two disks shifted by $\rho$:

$$U(h)=\int_0^{2R}\frac{2\pi\rho A(\rho)}{\sqrt{\rho^2+h^2}}\,d\rho,\quad A=2R^2\arccos\frac\rho{2R}-\frac\rho2\sqrt{4R^2-\rho^2}.$$

The overlap consists of two circular segments, each a sector minus a triangle. The surface formula of section 2, applied along $z$, gives $N_z=[U(0)-U(t)]/(2\pi V)$. For $t/R=0.08$ quadrature yields $N_z=0.89544$. The rim value $N_x=0.05228$ gives $1-2N_x=0.89544$.

## 7. A perpendicular memory cell

Let $\theta$ be the angle between the magnetization and the disk axis. An interface anisotropy $K_i$ per area favours the axis and adds $(K_i/t)\sin^2\theta$ per volume. The magnetostatic part is $\tfrac12\mu_0M_s^2(N_x\sin^2\theta+N_z\cos^2\theta)$. Apart from a constant, their sum is $K\sin^2\theta$, with

$$K=\frac{K_i}t-\frac{\mu_0M_s^2}2(1-3N_x).$$

Take $R=20$ nm, $t=1.6$ nm, $M_s=1100$ kA/m and $K_i=1.30$ mJ/m². Then

$$N_x=0.012732\,(4.60517-0.5)=0.0523,\qquad1-3N_x=0.8432 .$$

The average in-plane demagnetizing field $\mu_0N_xM_s$ is 72 mT. The anisotropy terms are $K_i/t=812.5$ kJ/m³ and $\mu_0M_s^2/2=760.3$ kJ/m³, so

$$K=812.5-760.3\times0.8432=171.4\ \text{kJ/m}^3 .$$

With $V=2010.6$ nm³ the coherent barrier $KV$ is 83 $k_BT$ at 300 K. Setting $N_x=0$ at the same volume leaves $812.5-760.3=52.2$ kJ/m³ and 25 $k_BT$. The finite radius thus supplies about 119 of the 171 kJ/m³. One third of this is the energy of the rim charges when the magnetization lies in the plane. The other two thirds come from the drop of $N_z$ below 1, which lowers the energy of the axial state. The cancellation also magnifies input errors: a 1% change in $K_i$ moves $K$ by 8 kJ/m³, or about 5%. The thin-disk approximation is far less important here, since the quadrature factors give 171.5 kJ/m³.

**Non-uniform reversal.** Along the direction of $\mathbf M$ the local factor rises from 0.020 at the centre to 0.141 one thickness inside the rim, and further still closer to it, so the torque on a tilted magnetization is not uniform. Exchange resists bending over the length $\sqrt{2A_{\rm ex}/(\mu_0M_s^2)}$, which is 4.4 nm for a stiffness $A_{\rm ex}=15$ pJ/m. The radius is 4.5 times longer, so coherent rotation is an assumption.

One alternative is a domain wall crossing the disk. Its energy per area obeys

$$\int(A_{\rm ex}\theta'^2+K\sin^2\theta)\,dx\ge2\sqrt{A_{\rm ex}K}\int_0^\pi\sin\theta\,d\theta=4\sqrt{A_{\rm ex}K},$$

with equality when $\theta'=\sqrt{K/A_{\rm ex}}\sin\theta$. This gives 6.4 mJ/m² and, for the largest wall area $2Rt$, 99 $k_BT$ at 300 K. The wall width $\pi\sqrt{A_{\rm ex}/K}$ is 29 nm, close to the 40 nm diameter, and $K$ was kept at its uniform-disk value. This estimate is too crude to rank the two routes. A better one sweeps a trial Bloch wall, $\cos\theta=\tanh[(x-q)/\delta]$, across the disk by moving its centre $q$, and includes the full magnetostatic energy. For $\delta$ near 14 nm the highest energy on this path is about 77 $k_BT$. The same profile taken as a Néel wall, with the in-plane magnetization along $x$, reaches only about 74 $k_BT$. The coherent value of 83 $k_BT$ is therefore an upper bound on the barrier, and non-uniform reversal lowers it by at least about 10% for these inputs. This margin depends strongly on the stiffness: the best trial wall gives about 63 $k_BT$ for $A_{\rm ex}=10$ pJ/m and 81 $k_BT$ for 20 pJ/m, and at 30 pJ/m no trial wall of this form beats coherent rotation.

**Stray field.** Let an uncompensated reference layer of the same radius and magnetization, 1.0 nm thick, lie below the free layer across a gap $g=1.0$ nm. With reference thickness $t_r$, its face charges produce the average axial field

$$\langle H_z\rangle=\frac{M_s}{4\pi V}[U(g)+U(g+t+t_r)-U(g+t)-U(g+t_r)] .$$

Quadrature gives 50 mT, against an anisotropy field $2K/M_s$ of 312 mT, so their ratio is $h=0.161$. In units of $KV$ the energy is $\sin^2\theta-2h\cos\theta$. The state opposed to the field has energy $2h$, and the maximum, at $\cos\theta=-h$, is $1+h^2$. The barrier is multiplied by $(1-h)^2$ and falls from 83 to 59 $k_BT$.

**Temperature.** Now remove the stray field and raise the temperature to 358 K. A rough Bloch law, $M_s\propto1-(T/1000\ \text{K})^{3/2}$, lowers $M_s$ to 0.940 of its 300 K value. If $K_i$ scales as $M_s^{2.2}$, also a rough model, then $K=143$ kJ/m³ and the barrier is 58 $k_BT$. The cancellation makes this sensitive to the exponent: 2.0 gives 62 $k_BT$, 2.5 gives 53 $k_BT$ and 3.0 gives 44 $k_BT$.

These inputs are meant for a CoFeB/MgO free layer, for which a thickness of one to two nanometres, a magnetization near 1 MA/m and an interface anisotropy near 1 mJ/m² are rough typical values. Real cells depart from the model through compensated reference layers, damaged edges and magnetically inactive material at the interfaces. The 50 mT above describes the uncompensated case. A suitably matched opposing layer reduces it, while one that is too strong reverses the field. For the stated inputs, the stray field and the higher temperature each lower the coherent barrier by about 30%, while the error of the thin-disk formula is negligible beside either.
